# Macroscopic averaging with two windows and the potential lineup of a superlattice: a program that tests the result

```python
"""Macroscopic average as a double window filter, and the potential lineup.

Result under test (Hartree atomic units):
  filtered f_G = f_G * sinc(G a/2) * sinc(G b/2),  sinc x = sin x / x
  lineup D = -4 pi * integral of z * (filtered charge) across one interface
           = 2 pi (Q_B/b - Q_A/a) - 4 pi p     for the layer model below
a, b     : layer periods of slabs A and B along z
charge   : planar-averaged total charge density, ions positive
V        : electron potential energy, V'' = 4 pi * charge, V_(G=0) = 0
Q_A, Q_B : second moment of one neutral layer, per area
p        : explicit dipole per area added at the A-to-B interface
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, trapezoid
from scipy.ndimage import uniform_filter1d
from scipy.special import erf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
PI = np.pi
a, b = 5.0, 6.2
N_A, N_B = 10, 8
sigma_a, sigma_b = 0.10, 0.06        # ionic sheet charge per layer
w_ion, w_ea, w_eb = 0.5, 1.2, 1.4    # Gaussian widths: ions, electrons
q_int, s_int, w_int = 0.002, 1.5, 0.8  # interface dipole layer
N_GRID = 512


def build_sheets(n_a, n_b, q1=q_int, q2=q_int, eta=0.0):
    """Rows (charge, centre, width) of Gaussian sheets, and cell length."""
    z1, length = n_a * a, n_a * a + n_b * b
    rows = []
    for j in range(n_a):
        z = (j + 0.5) * a
        rows += [(sigma_a, z, w_ion), (-sigma_a, z, w_ea)]
    for j in range(n_b):
        z = z1 + (j + 0.5) * b
        rows += [(sigma_b, z, w_ion), (-sigma_b, z, w_eb)]
    # positive sheet on the A side, negative sheet on the B side
    rows += [(q1, z1 - s_int / 2, w_int), (-q1, z1 + s_int / 2, w_int)]
    rows += [(-q2, length - s_int / 2, w_int),
             (q2, length + s_int / 2, w_int)]
    rows += [(eta, z1, w_int), (-eta, length, w_int)]
    return np.array(rows), length


def solve_cell(sheets, length):
    """Sample the charge, transform it, and solve Poisson's equation."""
    grid = np.arange(N_GRID) * length / N_GRID
    rho = np.zeros(N_GRID)
    for q, z0, w in sheets:
        for m in (-2, -1, 0, 1, 2):
            x = (grid - z0 - m * length) / w
            rho += q * np.exp(-x**2 / 2) / (w * np.sqrt(2 * PI))
    rho_g = np.fft.rfft(rho) / N_GRID
    g = 2 * PI * np.arange(len(rho_g)) / length
    v_g = np.zeros_like(rho_g)
    v_g[1:] = -4 * PI * rho_g[1:] / g[1:]**2
    return g, rho_g, v_g


def window(coeff, g, *widths):
    """Multiply by one sinc factor per window; np.sinc(x)=sin(pi x)/(pi x)."""
    out = coeff.copy()
    for width in widths:
        out = out * np.sinc(g * width / (2 * PI))
    return out


def evaluate(coeff, g, z):
    """Fourier series of a real function at arbitrary points."""
    z = np.atleast_1d(z)
    phases = np.exp(1j * np.outer(z, g[1:]))
    return coeff[0].real + 2 * (phases @ coeff[1:]).real


def lineup_from_charge(coeff, g, z_left, z_right, origin):
    z = np.linspace(z_left, z_right, 801)
    return -4 * PI * trapezoid((z - origin) * evaluate(coeff, g, z), z)


def slope(coeff, g, z):
    left, right = evaluate(coeff, g, [z - 2.0, z + 2.0])
    return (right - left) / 4.0


sheets, L = build_sheets(N_A, N_B)
z_int = N_A * a
zA, zB = N_A * a / 2, N_A * a + N_B * b / 2
g, rho_g, v_g = solve_cell(sheets, L)
rho_f, v_f = window(rho_g, g, a, b), window(v_g, g, a, b)


def real_space_potential(z):
    """Potential from sheet potentials in real space, no Fourier transform."""
    z = np.asarray(z, dtype=float)
    total = np.zeros_like(z)
    for q, z0, w in sheets:
        for m in (-2, -1, 0, 1, 2):
            x = z - z0 - m * L
            total += 2 * PI * q * (x * erf(x / (np.sqrt(2) * w))
                                   + w * np.sqrt(2 / PI)
                                   * np.exp(-x**2 / (2 * w**2)))
    return total


# Constant removed by V_(G=0) = 0, and agreement of the two potentials
z_test = np.array([3.0, 25.0, 48.7, 51.3, 60.0, 74.8, 97.0])
offset = real_space_potential(z_test) - evaluate(v_g, g, z_test)
second_moment = np.sum(sheets[:, 0] * (sheets[:, 1]**2 + sheets[:, 2]**2))
discarded = 2 * PI * second_moment / L
assert np.max(np.abs(offset - discarded)) < 1e-9

# Double window from its definition against the sinc product
x_gl, w_gl = np.polynomial.legendre.leggauss(48)
shift = x_gl[:, None] * a / 2 + x_gl[None, :] * b / 2
weight = np.outer(w_gl, w_gl) / 4
direct = np.array([np.sum(weight * real_space_potential(z + shift))
                   for z in z_test])
filter_error = np.max(np.abs(direct - discarded - evaluate(v_f, g, z_test)))
assert filter_error < 1e-9


# The same average with the trapezoid kernel
def trapezoid_kernel(u):
    return min(a, b, max(0.0, (a + b) / 2 - abs(u))) / (a * b)


reach = (a + b) / 2
z_k = 51.3
kernel_avg = quad(lambda u: trapezoid_kernel(u)
                  * float(real_space_potential(z_k + u)), -reach, reach,
                  points=[-(b - a) / 2, (b - a) / 2],
                  epsabs=1e-10, limit=200)[0]
assert abs(kernel_avg - discarded - evaluate(v_f, g, z_k)[0]) < 1e-8

# Lineup by four roads
Q_A = sigma_a * (w_ion**2 - w_ea**2)
Q_B = sigma_b * (w_ion**2 - w_eb**2)
p = -q_int * s_int
bulk_part = 2 * PI * (Q_B / b - Q_A / a)
dipole_part = -4 * PI * p
D_closed = bulk_part + dipole_part
plateau_A, plateau_B = evaluate(v_f, g, [zA, zB])
D_plateau = plateau_B - plateau_A
D_dipole = lineup_from_charge(rho_f, g, zA, zB, z_int)
mean_A = np.sum(w_gl * real_space_potential(zA + x_gl * a / 2)) / 2
mean_B = np.sum(w_gl * real_space_potential(zB + x_gl * b / 2)) / 2
D_means = mean_B - mean_A
for value in (D_plateau, D_dipole, D_means):
    assert abs(value - D_closed) < 1e-9
assert abs(mean_A - discarded - plateau_A) < 1e-9
z_line = np.linspace(zA, zB, 801)
rho_line = evaluate(rho_f, g, z_line)
net_charge = trapezoid(rho_line, z_line)
assert abs(net_charge) < 1e-11
assert np.max(np.abs(evaluate(rho_f, g, [zA, zA + 3, zB - 3, zB]))) < 1e-11

# Moving the left cut: harmless with filtered charge, fatal with raw charge
cuts = zA + np.linspace(0, a, 11)
D_cut = [lineup_from_charge(rho_f, g, c, zB, z_int) for c in cuts]
raw_cut = [lineup_from_charge(rho_g, g, c, zB, z_int) for c in cuts]
assert np.ptp(D_cut) < 1e-9
assert np.ptp(raw_cut) > 10 * abs(D_closed)

# Ripple left in B by the a-window alone, against the bulk harmonics of B
z_plane = z_int + (N_B // 2 + 0.5) * b
z_cell = z_plane + np.linspace(-b / 2, b / 2, 201)
single = evaluate(window(v_g, g, a), g, z_cell)
predicted = np.full_like(z_cell, plateau_B)
for n in range(1, 25):
    gn = 2 * PI * n / b
    rho_n = sigma_b / b * (np.exp(-(gn * w_ion)**2 / 2)
                           - np.exp(-(gn * w_eb)**2 / 2))
    factor = np.sin(gn * a / 2) / (gn * a / 2)
    predicted += (-8 * PI * rho_n / gn**2 * factor
                  * np.cos(gn * (z_cell - z_plane)))
assert np.max(np.abs(single - predicted)) < 1e-9
ripple_raw = np.ptp(evaluate(v_g, g, z_cell))
ripple_single = np.ptp(single)
ripple_double = np.ptp(evaluate(v_f, g, z_cell))
assert ripple_double < 1e-10 < 1e-3 < ripple_single

# Windows rounded to whole grid points
h = L / N_GRID
grid = np.arange(N_GRID) * h
v_grid = np.fft.irfft(v_g * N_GRID, N_GRID)
n_wa, n_wb = round(a / h), round(b / h)
rounded = uniform_filter1d(uniform_filter1d(v_grid, n_wa, mode="wrap"),
                           n_wb, mode="wrap")
near_A = np.abs(grid - zA) < a
ripple_rounded = np.ptp(rounded[near_A])
ripple_sinc_A = np.ptp(evaluate(v_f, g, grid[near_A]))
assert ripple_sinc_A < 1e-10 < 1e-5 < ripple_rounded

# Lineup error when slab A has only a few layers
thin_error = {}
for n_a in (1, 2, 3, 4):
    sh, length = build_sheets(n_a, N_B)
    gt, _, vt = solve_cell(sh, length)
    left, right = evaluate(window(vt, gt, a, b), gt,
                           [n_a * a / 2, n_a * a + N_B * b / 2])
    thin_error[n_a] = right - left - D_closed
assert abs(thin_error[1]) > 1e-3 and abs(thin_error[4]) < 1e-6

# Unequal interfaces: no dipole layer at the B-to-A interface
sh, _ = build_sheets(N_A, N_B, q2=0.0)
gu, ru, vu = solve_cell(sh, L)
ru, vu = window(ru, gu, a, b), window(vu, gu, a, b)
field_slope = slope(vu, gu, zA)
assert abs(field_slope - 4 * PI * p / L) < 1e-10
assert abs(slope(vu, gu, zB) - field_slope) < 1e-10
D1_unequal = lineup_from_charge(ru, gu, zA, zB, z_int)
D2_unequal = lineup_from_charge(ru, gu, zB, zA + L, L)
left, right = evaluate(vu, gu, [zA, zB])
plain_unequal = right - left
assert abs(D1_unequal - D_closed) < 1e-9
assert abs(D2_unequal + bulk_part) < 1e-9
assert abs(plain_unequal - (D1_unequal - D2_unequal) / 2) < 1e-9
assert abs(plain_unequal - field_slope * (zB - zA) - D1_unequal) < 1e-9

# Charged interface: slopes differ, lineup depends on the reference plane
eta = 0.001
sh, _ = build_sheets(N_A, N_B, eta=eta)
gc, rc, vc = solve_cell(sh, L)
rc, vc = window(rc, gc, a, b), window(vc, gc, a, b)
slope_jump = slope(vc, gc, zB) - slope(vc, gc, zA)
plane_shift = (lineup_from_charge(rc, gc, zA, zB, z_int + 1.0)
               - lineup_from_charge(rc, gc, zA, zB, z_int))
assert abs(slope_jump - 4 * PI * eta) < 1e-9
assert abs(plane_shift - 4 * PI * eta) < 1e-9

print(f"periods a, b = {a}, {b} bohr; layers {N_A}, {N_B}")
print(f"cell length L = {L:.1f} bohr; grid points {N_GRID}")
print(f"grid spacing = {h:.5f} bohr")
print(f"L/a = {L/a:.3f}, L/b = {L/b:.3f} (not integers)")
print(f"ionic sheet charge A, B = {sigma_a}, {sigma_b} e/bohr^2")
print(f"widths ion, electron A, electron B = {w_ion}, {w_ea}, {w_eb} bohr")
print(f"interface sheets: charge {q_int} e/bohr^2")
print(f"interface sheets: separation {s_int}, width {w_int} bohr")
print(f"slab centres zA, zB = {zA:.1f}, {zB:.1f} bohr")
print(f"interface plane = {z_int:.1f} bohr; kernel reach {reach:.1f} bohr")
print(f"Q_A, Q_B = {Q_A:.4f}, {Q_B:.4f} e")
print(f"explicit interface dipole p = {p:.4f} e/bohr")
print(f"dipole of filtered charge = {-D_dipole/(4*PI):.6f} e/bohr")
print(f"largest |filtered charge| = {np.max(np.abs(rho_line)):.3e} e/bohr^3")
print(f"plateau A, B = {plateau_A:.6f}, {plateau_B:.6f} hartree")
print(f"constant discarded at G=0 = {discarded:.6f} hartree")
print(f"real-space cell mean A, B = {mean_A:.6f}, {mean_B:.6f} hartree")
print(f"bulk quadrupole part of lineup = {bulk_part:.6f} hartree")
print(f"interface dipole part of lineup = {dipole_part:.6f} hartree")
print(f"lineup, filtered dipole = {D_dipole:.6f} hartree")
print(f"lineup, plateau difference = {D_plateau:.6f} hartree")
print(f"lineup, real-space cell means = {D_means:.6f} hartree")
print(f"lineup, closed form = {D_closed:.6f} hartree")
print(f"lineup in eV = {D_dipole*HARTREE_EV:.4f} eV")
print(f"sinc filter vs double integral, max diff = {filter_error:.0e} hartree")
print(f"raw-charge 'lineup', eleven cuts: min {min(raw_cut):.3f} hartree")
print(f"raw-charge 'lineup', eleven cuts: max {max(raw_cut):.3f} hartree")
print(f"peak-to-peak V in B, unfiltered = {ripple_raw:.5f} hartree")
print(f"peak-to-peak V in B, a-window only = {ripple_single:.5f} hartree")
print(f"peak-to-peak V in B, both windows = {ripple_double:.0e} hartree")
print(f"a/h, b/h = {a/h:.3f}, {b/h:.3f}; rounded to {n_wa}, {n_wb}")
print(f"peak-to-peak V in A, rounded windows = {ripple_rounded:.2e} hartree")
print(f"peak-to-peak V in A, sinc windows = {ripple_sinc_A:.0e} hartree")
for n_a, err in thin_error.items():
    print(f"lineup error with {n_a} A layers = {err:.2e} hartree")
print(f"unequal interfaces: slope = {field_slope:.4e} hartree/bohr")
print(f"unequal: lineup A to B = {D1_unequal:.6f} hartree")
print(f"unequal: lineup B to A = {D2_unequal:.6f} hartree")
print(f"unequal: plain centre difference = {plain_unequal:.6f} hartree")
print(f"charged interface: eta = {eta} e/bohr^2")
print(f"charged: slope jump = {slope_jump:.6f} hartree/bohr")
print(f"charged: lineup change per 1 bohr shift = {plane_shift:.6f} hartree")
print("ALL CHECKS PASSED")
```

Output:

```
periods a, b = 5.0, 6.2 bohr; layers 10, 8
cell length L = 99.6 bohr; grid points 512
grid spacing = 0.19453 bohr
L/a = 19.920, L/b = 16.065 (not integers)
ionic sheet charge A, B = 0.1, 0.06 e/bohr^2
widths ion, electron A, electron B = 0.5, 1.2, 1.4 bohr
interface sheets: charge 0.002 e/bohr^2
interface sheets: separation 1.5, width 0.8 bohr
slab centres zA, zB = 25.0, 74.8 bohr
interface plane = 50.0 bohr; kernel reach 5.6 bohr
Q_A, Q_B = -0.1190, -0.1026 e
explicit interface dipole p = -0.0030 e/bohr
dipole of filtered charge = -0.006626 e/bohr
largest |filtered charge| = 5.201e-04 e/bohr^3
plateau A, B = -0.041464, 0.041798 hartree
constant discarded at G=0 = -0.108076 hartree
real-space cell mean A, B = -0.149540, -0.066277 hartree
bulk quadrupole part of lineup = 0.045563 hartree
interface dipole part of lineup = 0.037699 hartree
lineup, filtered dipole = 0.083262 hartree
lineup, plateau difference = 0.083262 hartree
lineup, real-space cell means = 0.083262 hartree
lineup, closed form = 0.083262 hartree
lineup in eV = 2.2657 eV
sinc filter vs double integral, max diff = 6e-14 hartree
raw-charge 'lineup', eleven cuts: min -4.647 hartree
raw-charge 'lineup', eleven cuts: max 5.501 hartree
peak-to-peak V in B, unfiltered = 0.26081 hartree
peak-to-peak V in B, a-window only = 0.05701 hartree
peak-to-peak V in B, both windows = 7e-16 hartree
a/h, b/h = 25.703, 31.871; rounded to 26, 32
peak-to-peak V in A, rounded windows = 6.57e-04 hartree
peak-to-peak V in A, sinc windows = 2e-15 hartree
lineup error with 1 A layers = -3.14e-02 hartree
lineup error with 2 A layers = -1.50e-03 hartree
lineup error with 3 A layers = -3.91e-06 hartree
lineup error with 4 A layers = 9.95e-12 hartree
unequal interfaces: slope = -3.7851e-04 hartree/bohr
unequal: lineup A to B = 0.083262 hartree
unequal: lineup B to A = -0.045563 hartree
unequal: plain centre difference = 0.064413 hartree
charged interface: eta = 0.001 e/bohr^2
charged: slope jump = 0.012566 hartree/bohr
charged: lineup change per 1 bohr shift = 0.012566 hartree
ALL CHECKS PASSED
```
